Dear colleague,

The photon energy spectrum of band-to-band emission from a bulk layer with parabolic bands, vertical transitions and Boltzmann carriers is
\begin{equation}
I(E)\propto\sqrt{E-E_g}\;e^{-(E-E_g)/k_BT},\qquad E>E_g .
\label{result}
\end{equation}
It peaks at $E_p=E_g+k_BT/2$, and its full width at half maximum is $\Delta E=w\,k_BT$ with $w=1.795$. To leading order in $k_BT/E_p$ the width in wavelength is $\Delta\lambda=w\,k_BT\,\lambda_p^2/(hc)$, where $\lambda_p=hc/E_p$. A single subband pair of a quantum well gives a step times an exponential, with width $k_BT\ln 2$. Below I derive all of this twice.

As a model of your InAs diode I take a direct-gap layer with one conduction and one valence band, at 200 K, whose spectrum peaks at $\lambda_p=3400$ nm. Then $k_BT=17.2$ meV and $E_p=364.7$ meV. The gap that follows, $E_g=E_p-k_BT/2=356.0$ meV, is a parameter of this model and not a measured gap of InAs.

\section*{Conventions}

$I(E)$ is the photon emission rate per unit photon energy. Electron and hole energies are counted from their band edges into the bands, with masses $m_e$ and $m_h$. The photon wave vector is set to zero, so an electron at $\mathbf k$ recombines with the hole left by an empty valence state at the same $\mathbf k$. The photon energy is
\begin{equation}
E_{\mathbf k}=E_0+\frac{\hbar^2k^2}{2m_r},\qquad \frac1{m_r}=\frac1{m_e}+\frac1{m_h}.
\label{pair}
\end{equation}
In the bulk $E_0=E_g$ and $\mathbf k$ has $d=3$ components. In the well $E_0=E_1$, the separation of the two subband edges, and $\mathbf k$ has the $d=2$ in-plane components. Both carrier gases have temperature $T$ and small occupations
\begin{equation}
f_e=z_e\,e^{-\hbar^2k^2/2m_ek_BT},\qquad f_h=z_h\,e^{-\hbar^2k^2/2m_hk_BT},\qquad z_e,z_h\ll1 .
\label{occ}
\end{equation}
I write $x=(E-E_0)/k_BT$ for the reduced photon energy. The optical matrix element, the photon mode density and the spin sum form a prefactor $A$, which I hold constant over the line.

\section*{First route: count the states at each energy}

Fermi's golden rule gives, per unit volume $V$ (or per unit area in the well),
\begin{equation}
I(E)=\frac{A}{V}\sum_{\mathbf k}f_e f_h\,\delta(E-E_{\mathbf k}).
\label{golden}
\end{equation}
The exponents in (\ref{occ}) add up to $-\hbar^2k^2/2m_rk_BT$. The delta function fixes this at $-(E-E_0)/k_BT$, so the occupations leave the sum:
\begin{equation}
I(E)=A\,z_ez_h\,e^{-(E-E_0)/k_BT}\,N_d(E),\qquad N_d(E)=\frac1V\sum_{\mathbf k}\delta(E-E_{\mathbf k}).
\label{factor}
\end{equation}

In the bulk, a shell of radius $k$ holds $4\pi k^2\,dk/(2\pi)^3$ states per volume and spin. With $k=\sqrt{2m_r(E-E_g)}/\hbar$ this becomes
\begin{equation}
N_3(E)=\frac1{4\pi^2}\left(\frac{2m_r}{\hbar^2}\right)^{3/2}\sqrt{E-E_g},\qquad E>E_g,
\label{dos3}
\end{equation}
and (\ref{factor}) becomes (\ref{result}).

The peak follows from the logarithmic derivative of $\sqrt x\,e^{-x}$, which is $1/(2x)-1$. It changes from positive to negative at $x=1/2$, where the height is $(2e)^{-1/2}$. The half-height points satisfy $\sqrt x\,e^{-x}=\frac12(2e)^{-1/2}$. Squaring and multiplying by $-2$ gives
\begin{equation}
(-2x)\,e^{-2x}=-\frac1{4e}.
\label{lambert}
\end{equation}
The right side lies between $-1/e$ and $0$, so the two real branches of the Lambert function give the two solutions
\begin{equation}
x_-=-\frac12W_0\!\left(-\frac1{4e}\right)=0.0509,\qquad
x_+=-\frac12W_{-1}\!\left(-\frac1{4e}\right)=1.846.
\label{points}
\end{equation}
Their difference is $w=1.795$. In the model $\Delta E=30.9$ meV.

For the wavelength, $\lambda=hc/E$ has slope $|d\lambda/dE|=\lambda^2/(hc)$. Taken at the peak, this slope turns $\Delta E$ into
\begin{equation}
\Delta\lambda=\frac{\lambda_p^2}{hc}\,w\,k_BT ,
\label{dlam}
\end{equation}
which is 289 nm in the model.

In the well, a ring holds $2\pi k\,dk/(2\pi)^2$ states per area and spin, so $N_2=m_r/(2\pi\hbar^2)$ above $E_1$ and zero below. Equation (\ref{factor}) then gives
\begin{equation}
I(E)\propto\Theta(E-E_1)\,e^{-(E-E_1)/k_BT}.
\label{well}
\end{equation}
The maximum sits at the step, and half of it is reached at $x=\ln2$. The width is $k_BT\ln2=11.9$ meV at the same temperature.

\section*{Second route: follow the dipole in time}

Here I use no density of states. Let $e_{\mathbf k}$ and $h_{-\mathbf k}$ annihilate an electron and a hole, and let $D=\sum_{\mathbf k}h_{-\mathbf k}e_{\mathbf k}$ be the operator that removes a pair. For weak coupling to light the emission spectrum is the Fourier transform of the dipole correlation function:
\begin{equation}
I(E)=\frac{A}{2\pi\hbar V}\int_{-\infty}^{\infty}dt\,e^{-iEt/\hbar}\,C(t),\qquad C(t)=\langle D^\dagger(t)D(0)\rangle .
\label{corr}
\end{equation}
For free, mutually uncorrelated carriers each pair operator turns with its own phase, and the average is a product of occupations. Hence
\begin{equation}
C(t)=\sum_{\mathbf k}f_ef_h\,e^{iE_{\mathbf k}t/\hbar}
=z_ez_h\,e^{iE_0t/\hbar}\sum_{\mathbf k}\exp\!\left[-\frac{\hbar^2k^2}{2m_rk_BT}(1-i\tau)\right],
\label{phase}
\end{equation}
with $\tau=k_BTt/\hbar$. The sum factorises into $d$ equal Gaussian integrals, one for each Cartesian component:
\begin{equation}
\int_{-\infty}^{\infty}\frac{dk_j}{2\pi}\exp\!\left[-\frac{\hbar^2k_j^2}{2m_rk_BT}(1-i\tau)\right]
=\left(\frac{m_rk_BT}{2\pi\hbar^2}\right)^{1/2}(1-i\tau)^{-1/2}.
\label{gauss}
\end{equation}
Apart from the phase $e^{iE_0t/\hbar}$, therefore, $C(t)/C(0)=(1-i\tau)^{-d/2}$.

Let $s_d(x)$ be the line normalised to unit area in $x$. By (\ref{corr}) its Fourier transform $\int s_d(x)\,e^{i\tau x}\,dx$ equals $(1-i\tau)^{-d/2}$. Euler's integral reads
\begin{equation}
\frac1{\Gamma(d/2)}\int_0^\infty x^{d/2-1}e^{-x}\,e^{i\tau x}\,dx=(1-i\tau)^{-d/2}.
\label{euler}
\end{equation}
A finite positive measure is fixed by its Fourier transform, so
\begin{equation}
s_d(x)=\frac{x^{d/2-1}e^{-x}}{\Gamma(d/2)}\quad(x>0),\qquad s_d(x)=0\quad(x<0).
\label{gamma}
\end{equation}
For $d=3$ this is (\ref{result}). For $d=2$ it is the step times an exponential. Since $e^{-x}$ falls from 1 to $1/2$ between $x=0$ and $x=\ln2$, the width of the well line is again $k_BT\ln2$.

The bulk peak follows without a derivative of the line. The inequality $\ln u\le u-1$, with equality at $u=1$ alone, gives for $u=2x$
\begin{equation}
\ln\frac{\sqrt x\,e^{-x}}{(2e)^{-1/2}}=\frac12\left(\ln2x+1-2x\right)\le0 ,
\label{ineq}
\end{equation}
so the maximum lies at $x=1/2$, or $E_p=E_g+k_BT/2$.

For the width, let $x_+=x_-+w$. Equal heights at the two points mean $\frac12\ln(x_+/x_-)=w$, so $x_+=x_-e^{2w}$ and
\begin{equation}
2x_-=q(w),\qquad q(w)=\frac{2w}{e^{2w}-1}.
\label{q}
\end{equation}
Setting the left side of (\ref{ineq}) to $-\ln2$ at $x_-$ leaves one equation for the width itself:
\begin{equation}
q(w)-\ln q(w)=1+2\ln2 .
\label{width}
\end{equation}
As $w$ grows from zero, $q$ falls steadily from 1 to 0 and the left side rises from 1 without bound. There is one root, $w=1.795$, in agreement with the first route.

The wavelengths of the two half-height energies $E_\pm=E_g+x_\pm k_BT$ differ by
\begin{equation}
\frac{hc}{E_-}-\frac{hc}{E_+}=\frac{hc\,w\,k_BT}{E_+E_-}.
\label{exact}
\end{equation}
For $k_BT/E_p\to0$ both energies in the denominator tend to $E_p$, and (\ref{dlam}) follows. In the model, (\ref{exact}) itself gives 277 nm, below the value from (\ref{dlam}). If you plot intensity per unit wavelength, the line gains a factor proportional to $E^2$. At fixed $x$, $(E/E_p)^2$ tends to 1 in the same limit, so the leading term of the width is unchanged.

\section*{What each route assumes}

Both routes use vertical transitions, parabolic bands, Boltzmann occupations at one temperature, uncorrelated carriers, a constant prefactor $A$, and light that leaves without reabsorption. For the well, both use a single subband pair.

The first route assumes sharp energy conservation, through the delta function in (\ref{golden}). Its exponential needs no parabolic bands: the electron and hole energies add up to $E-E_0$ for any dispersion. Parabolicity and isotropy enter through $N_d(E)$, where I counted states on spheres and circles.

The second route assumes that each pair keeps its free phase at all times, through (\ref{phase}). If a damping factor independent of $\mathbf k$ multiplies $C(t)$, the convolution theorem replaces the line by its convolution with the transform of that factor. Parabolicity is needed for the Gaussian integrals, but isotropy is not. Along the principal axes of an anisotropic reduced mass, each integral (\ref{gauss}) has its own mass in the constant and the same factor $(1-i\tau)^{-1/2}$, so the normalised line stays as in (\ref{gamma}).

With best regards